# How a Negative Frequency Shift Binds a Spin-Wave Bullet: a numerical check

```python
# RESULT UNDER TEST: in an in-plane magnetized film the nonlinear shift N < 0
# permits a self-localized mode below the linear band, with an evanescent tail.
# Envelope a: |a|^2 = cycle mean of (1-m_z)/2. All rates are cyclic, in GHz.
# f0: uniform resonance; D: exchange dispersion (GHz nm^2); G: linear loss;
# S: current-driven gain under the contact. Stationary envelope equation:
# D Lap(a) + (f-f0)a - N|a|^2 a + iG a - iS(1-|a|^2)a = 0 (S=0 outside).
# Scaled units: length Rc, rate D/Rc^2; delta, nu, gamma, s are the scaled
# f-f0, |N|, G, S. Dipolar shifts of linear waves and the Oersted field are
# sized separately; the static dipolar field of the bullet itself is not.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, simpson, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar, root
from scipy.special import jv, hankel1, kv

# Rough permalloy-like parameters
field_T, mag_T, stiffness = 0.3, 0.8, 1.1e-11
alpha, thickness, radius, efficiency = 0.008, 3.0, 70.0, 0.3
temperature = 300.0
gyro = const.physical_constants["electron gyromag. ratio"][0]
per_tesla = gyro / (2 * np.pi * 1e9)
Ms = mag_T / const.mu_0
fH, fM = per_tesla * field_T, per_tesla * mag_T
fmid = fH + fM / 2
f0 = np.sqrt(fH * (fH + fM))
lam2 = 2 * stiffness * const.mu_0 / mag_T**2 * 1e18
D = fM * lam2 * fmid / f0
N = -fH * fM * (fH + fM / 4) / (f0 * fmid)
G = alpha * fmid


def orbit(theta):
    """Exact lossless macrospin orbit through (0, sin theta, cos theta)."""
    phi = 2 * np.pi * np.arange(4000) / 4000
    energy = -fH * np.cos(theta)
    k = fM * np.cos(phi)**2 / 2
    z = 2 * (k - energy) / (fH + np.sqrt(fH**2 + 4 * k * (k - energy)))
    speed = fH + fM * z * np.cos(phi)**2
    period = np.mean(1 / speed)
    freq = 1 / period
    weight = 1 / speed / np.sum(1 / speed)
    p = np.sum(weight * (1 - z) / 2)
    action = np.mean((1 - z) / 2)
    x2 = (1 - z**2) * np.cos(phi)**2
    gain_power = 0.5 * (fH * (1 - z**2) + fM * x2 * z)
    along = fH * z - fM * x2
    loss_power = 0.5 * (fH**2 + fM**2 * x2 - along**2)
    gain = np.sum(weight * gain_power) / (2 * action * freq)
    loss = alpha * np.sum(weight * loss_power) / (2 * action * freq)
    return freq, p, gain, loss


def precession(t, m):
    h = np.array([-fM * m[0], 0.0, fH])
    return -2 * np.pi * np.cross(m, h)


# The quadrature period must close an orbit of the vector equation of motion
start = np.array([0.0, np.sin(1.0), np.cos(1.0)])
closed = solve_ivp(precession, (0, 1 / orbit(1.0)[0]), start,
                   rtol=1e-10, atol=1e-12).y[:, -1]
assert np.max(abs(closed - start)) < 1e-6
fs, ps, gs, ls = orbit(0.1)
N_orbit = (fs - f0) / ps
assert abs(N_orbit / N - 1) < 0.01
assert abs((1 - gs) / ps - 1) < 0.02
assert abs(ls / G - 1) < 0.01
k_test = 0.005
ex = fM * lam2 * k_test**2
linear = np.array([[0, -(fH + ex)], [fH + fM + ex, 0]])
f_test = np.max(np.linalg.eigvals(linear).imag)
assert abs((f_test - f0) / k_test**2 / D - 1) < 0.01


def radial(center, lin, x_end, stop=False):
    """Shoot psi'' + psi'/x + lin*psi + psi^3 = 0 from the centre."""
    x0 = 1e-3
    curve = -(lin * center + center**3) / 2
    y0 = [center + curve * x0**2 / 2, curve * x0]

    def rhs(x, y):
        return [y[1], -y[1] / x - lin * y[0] - y[0]**3]

    def crosses(x, y):
        return y[0]

    def turns(x, y):
        return y[1]
    crosses.terminal = turns.terminal = True
    return solve_ivp(rhs, (x0, x_end), y0, method="DOP853", rtol=1e-11,
                     atol=1e-13, dense_output=not stop,
                     events=[crosses, turns] if stop else None)


low, high = 2.0, 2.5
for _ in range(48):
    middle = (low + high) / 2
    if radial(middle, -1, 40, True).t_events[0].size:
        high = middle
    else:
        low = middle
center = (low + high) / 2
xs = np.linspace(1e-3, 9, 9001)
psi, slope = radial(center, -1, 9).sol(xs)
P = simpson(psi**2 * xs, x=xs)
Q = simpson(psi**4 * xs, x=xs)
K = simpson(slope**2 * xs, x=xs)
assert abs(Q / (2 * P) - 1) < 1e-4 and abs(K / P - 1) < 1e-4
# Inside the band the norm grows with the domain: not a localized mode
xb = np.linspace(1e-3, 120, 24001)
yb = radial(1.0, 1, 120).sol(xb)[0]
norm_b = cumulative_trapezoid(yb**2 * xb, xb, initial=0)
band_ratio = norm_b[-1] / np.interp(60, xb, norm_b)
assert abs(band_ratio - 2) < 0.1

unit = D / radius**2
nu, gamma = -N / unit, G / unit
time_unit = 1 / (2 * np.pi * unit)
cum2 = cumulative_trapezoid(psi**2 * xs, xs, initial=0)
cum4 = cumulative_trapezoid(psi**4 * xs, xs, initial=0)


def balance(amplitude, loss):
    """Gain required by power balance with the lossless profile."""
    B = amplitude / center
    edge = np.sqrt(nu) * B
    inside = np.interp(edge, xs, cum2) - B**2 * np.interp(edge, xs, cum4)
    return loss * P / inside


best = minimize_scalar(lambda A: balance(A, gamma), bounds=(0.25, 0.85),
                       method="bounded")
A_guess = best.x


def laplacian(n, h):
    i = np.arange(n)
    r = (i + 0.5) * h
    up, down = (i + 1) / ((i + 0.5) * h**2), i / ((i + 0.5) * h**2)
    return r, np.diag(-up - down) + np.diag(up[:-1], 1) + np.diag(down[1:], -1)


def resolved(values, h):
    """Drop cell-to-cell alternating modes: upper half of the grid band."""
    return values[abs(values.imag) < 2 / h**2]


n, h = 320, 1 / 40
r, Lap = laplacian(n, h)
contact = (r < 1).astype(float)


def jacobian(a, delta, s, loss, m=0):
    U, V = a.real, a.imag
    p = U**2 + V**2
    net = loss - s * contact * (1 - p)
    base = Lap + np.diag(delta + nu * p - m**2 / r**2)
    UV = U * V
    RU = base + np.diag(2 * nu * U**2 - 2 * s * contact * UV)
    RV = np.diag(2 * nu * UV - net - 2 * s * contact * V**2)
    IU = np.diag(2 * nu * UV + net + 2 * s * contact * U**2)
    IV = base + np.diag(2 * nu * V**2 + 2 * s * contact * UV)
    return RU, RV, IU, IV


def solve_bullet(state, amplitude, loss):
    """Newton solution at fixed central amplitude; delta and s are unknown."""
    a, delta, s = state
    a = a * amplitude / a[0]
    for _ in range(40):
        p = abs(a)**2
        res = (Lap @ a + (delta + nu * p) * a
               + 1j * (loss - s * contact * (1 - p)) * a)
        M = np.zeros((2 * n + 2, 2 * n + 2))
        RU, RV, IU, IV = jacobian(a, delta, s, loss)
        M[:n, :n], M[:n, n:2*n] = RU, RV
        M[n:2*n, :n], M[n:2*n, n:2*n] = IU, IV
        M[:n, 2*n], M[n:2*n, 2*n] = a.real, a.imag
        M[:n, 2*n+1] = contact * (1 - p) * a.imag
        M[n:2*n, 2*n+1] = -contact * (1 - p) * a.real
        M[2*n, 0] = M[2*n+1, n] = 1
        rhs = np.concatenate([res.real, res.imag,
                              [a[0].real - amplitude, a[0].imag]])
        step = np.linalg.solve(M, -rhs)
        a = a + step[:n] + 1j * step[n:2*n]
        delta, s = delta + step[2*n], s + step[2*n+1]
        if np.max(abs(step)) < 1e-8:
            return a, delta, s
    raise AssertionError("stationary solution did not converge")


B_guess = A_guess / center
scaled_r = np.sqrt(nu) * B_guess * r
shape = np.where(scaled_r < 9, np.interp(scaled_r, xs, psi),
                 psi[-1] * kv(0, scaled_r) / kv(0, 9))
weak = 0.1 * gamma
state = (B_guess * shape + 0j, -nu * B_guess**2, balance(A_guess, weak))
state = solve_bullet(state, A_guess, weak)
weak_freq_ratio = state[1] / (-nu * B_guess**2)
weak_gain_ratio = state[2] / balance(A_guess, weak)
assert abs(weak_freq_ratio - 1) < 0.02
assert abs(weak_gain_ratio - 1) < 0.04
old = weak
for fraction in np.linspace(0.2, 1, 9):
    loss = fraction * gamma
    a, delta, s = state
    state = solve_bullet((a.real + 1j * a.imag * loss / old, delta,
                          s * loss / old), A_guess, loss)
    old = loss

# Follow both sides of the model's minimum-current point. The minimum rests on
# keeping the fall of gain with amplitude but not the fall of Gilbert damping.
branch = {A_guess: state}
for direction in (-1, 1):
    current_state, amplitude = state, A_guess
    for _ in range(20):
        amplitude += direction * 0.04 * A_guess
        current_state = solve_bullet(current_state, amplitude, gamma)
        branch[amplitude] = current_state
        if current_state[2] > 1.02 * min(b[2] for b in branch.values()):
            break
A_fold = min(branch, key=lambda A: branch[A][2])
assert min(branch) < A_fold < max(branch)
fold = branch[A_fold]
A_op = 1.1 * A_fold
nearest = min(branch, key=lambda A: abs(A - A_op))
bullet = solve_bullet(branch[nearest], A_op, gamma)
a, delta, s = bullet
assert delta < 0 and s > fold[2]
f_bullet = f0 + delta * unit
kappa = np.sqrt(-delta - 1j * gamma)
i1, i2 = np.searchsorted(r, [3.0, 4.5])
tail_num = a[i2] / a[i1]
tail_K0 = kv(0, kappa * r[i2]) / kv(0, kappa * r[i1])
assert abs(tail_num / tail_K0 - 1) < 0.02
outside = np.sum((1 - contact) * r * abs(a)**2) / np.sum(r * abs(a)**2)


# Radiating small-amplitude mode, from matching and from a large domain
def matching(v):
    q = np.sqrt(v[0] + 1j * (gamma - v[1]))
    k = np.sqrt(v[0] + 1j * gamma)
    gap = (q * jv(1, q) * hankel1(0, k) - k * hankel1(1, k) * jv(0, q))
    return [gap.real, gap.imag]


linear_root = root(matching, [1.4, 1.86 + gamma])
assert linear_root.success
delta_lin, s_lin = linear_root.x
h_big = 0.05
rb, big = laplacian(600, h_big)
modes = np.linalg.eigvals(1j * big + np.diag(s_lin * (rb < 1) - gamma))
modes = resolved(modes, h_big)
top = modes[np.argmax(modes.real)]
assert abs(top.real) < 0.03
assert abs(-top.imag / delta_lin - 1) < 0.05
assert delta_lin > 0 and fold[2] < s_lin

# Linear stability, angular index m; omit the neutral phase mode
growth = []
for m in (0, 1, 2):
    RU, RV, IU, IV = jacobian(a, delta, s, gamma, m)
    values = np.linalg.eigvals(np.block([[-IU, -IV], [RU, RV]]))
    values = resolved(values, h)
    growth.append(np.max(values[abs(values) > 1e-4].real) / time_unit)

# Split-step propagator; waves with k^2 dt near pi or above are removed,
# because they can grow by a resonance with the time step itself
dt = 0.005
root_r = np.sqrt(r)
symmetric = root_r[:, None] * Lap / root_r[None, :]
w, vectors = np.linalg.eigh((symmetric + symmetric.T) / 2)
factor = np.exp(1j * w * dt) * (w > -0.8 * np.pi / dt)
propagator = ((vectors * factor) @ vectors.T
              * root_r[None, :] / root_r[:, None])


def local_step(b, shift):
    p = abs(b)**2
    net = s * contact * (1 - p) - gamma
    pm = p * np.exp(net * dt / 2)
    net = s * contact * (1 - pm) - gamma
    return b * np.exp((1j * shift * pm + net) * dt / 2)


def evolve(b, shift, steps):
    record = np.empty(steps, complex)
    for j in range(steps):
        b = local_step(propagator @ local_step(b, shift), shift)
        record[j] = b[0]
    return record


short = 300
keep = abs(evolve(a, nu, short)[-1])**2 / A_op**2
flip = abs(evolve(a, -nu, short)[-1])**2 / A_op**2
assert abs(keep - 1) < 0.1 and flip < 0.2
long_run = evolve(1.02 * a, nu, 10000)
last = long_run[-3333:]
late_p = abs(last)**2
phase = np.unwrap(np.angle(last))
late_f = f0 - (phase[-1] - phase[0]) / (dt * (len(last) - 1)) * unit


# Thin-film dipole-exchange band, angle measured from the magnetization
def dispersion(k, angle):
    P_d = 1 + np.expm1(-k * thickness) / (k * thickness)
    e = fH + fM * lam2 * k**2
    F = (1 - P_d * np.cos(angle)**2
         + fM * P_d * (1 - P_d) * np.sin(angle)**2 / e)
    return np.sqrt(e * (e + fM * F))


k_grid = np.geomspace(1e-5, 0.3, 3000)
band_min = min(np.min(dispersion(k_grid, q))
               for q in np.linspace(0, np.pi / 2, 31))
assert f_bullet < band_min < f0
size = radius / np.sqrt(-delta)
k_size = 1 / size
exchange_only = np.sqrt((fH + fM * lam2 * k_size**2)
                        * (fH + fM + fM * lam2 * k_size**2))
dip_par = dispersion(k_size, 0) - exchange_only
dip_perp = dispersion(k_size, np.pi / 2) - exchange_only

area = np.pi * (radius * 1e-9)**2
torque = (gyro * const.hbar * efficiency
          / (2 * const.e * Ms * thickness * 1e-9 * area))
to_mA = unit * 2 * np.pi * 1e9 / torque * 1e3
I_op = s * to_mA
oersted = const.mu_0 * I_op * 1e-3 / (2 * np.pi * radius * 1e-9)
oersted_f = per_tesla * oersted * fmid / f0
theta_op = brentq(lambda q: orbit(q)[1] - A_op**2, 0.05, 2.8)
f_large, p_large, g_large, l_large = orbit(theta_op)
norm_area = 2 * np.pi * np.sum(r * abs(a)**2) * h * (radius * 1e-9)**2
energy = (2 * Ms * thickness * 1e-9 / gyro * 2 * np.pi * f0 * 1e9
          * norm_area * f0 / fmid)
thermal_ratio = energy / (const.k * temperature)


def show(label, value, unit_name="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit_name}".rstrip())


show("In-plane field", field_T, "T")
show("Magnetization mu0 Ms", mag_T, "T")
show("Exchange stiffness", stiffness * 1e12, "pJ/m")
show("Gilbert damping", alpha)
show("Film thickness", thickness, "nm")
show("Contact radius", radius, "nm")
show("Spin-torque efficiency", efficiency)
show("Field frequency f_H", fH, "GHz")
show("Magnetization frequency f_M", fM, "GHz")
show("Uniform resonance f0", f0, "GHz")
show("Exchange length", np.sqrt(lam2), "nm")
show("Dispersion coefficient D", D, "GHz nm^2")
show("Nonlinear shift N, formula", N, "GHz")
show("Nonlinear shift N, exact small orbit", N_orbit, "GHz")
show("Linear loss G", G, "GHz")
show("Lossless profile psi(0)", center)
show("Lossless radial norm P/(2 pi)", P)
show("Identity Q/(2P)", Q / (2 * P), "", 7)
show("Identity K/P", K / P, "", 7)
show("In-band norm ratio on doubling radius", band_ratio)
show("Low-loss frequency shift / prediction", weak_freq_ratio)
show("Low-loss gain / power-balance prediction", weak_gain_ratio)
show("Power-balance threshold estimate", best.fun * to_mA, "mA", 4)
show("Envelope-equation bullet threshold", fold[2] * to_mA, "mA", 4)
show("Bullet frequency at lowest sampled current", f0 + fold[1] * unit, "GHz")
show("Central |a|^2 at lowest sampled current", A_fold**2, "", 4)
show("Linear-mode threshold", s_lin * to_mA, "mA", 4)
show("Linear-mode frequency, matching", f0 + delta_lin * unit, "GHz")
show("Linear-mode frequency, large domain", f0 - top.imag * unit, "GHz")
show("Operating current", I_op, "mA", 4)
show("Operating bullet frequency", f_bullet, "GHz")
show("Operating shift from f0", delta * unit, "GHz", 4)
show("Operating central |a|^2", A_op**2, "", 4)
show("Bullet length from frequency", size, "nm", 4)
show("Tail amplitude decay length", radius / kappa.real, "nm", 4)
show("Tail phase wavenumber", -kappa.imag / radius, "1/nm", 4)
show("Tail amplitude ratio 4.5Rc/3Rc, solved", abs(tail_num), "", 4)
show("Tail amplitude ratio 4.5Rc/3Rc, K0", abs(tail_K0), "", 4)
show("Fraction of linear loss outside contact", outside, "", 4)
show("Short-run duration", short * dt * time_unit, "ns", 4)
show("Central power kept, N negative", keep, "", 4)
show("Central power kept, N sign reversed", flip, "", 4)
for m, value in enumerate(growth):
    show(f"Largest linear growth rate, m={m}", value, "1/ns", 4)
show("Long-run duration", 10000 * dt * time_unit, "ns", 4)
show("Long-run last-third minimum central |a|^2", late_p.min(), "", 4)
show("Long-run last-third maximum central |a|^2", late_p.max(), "", 4)
show("Long-run last-third mean phase frequency", late_f, "GHz")
show("Dipole-exchange band minimum", band_min, "GHz", 6)
show("Dipolar shift at k=1/l, k parallel M", dip_par, "GHz", 4)
show("Dipolar shift at k=1/l, k perpendicular M", dip_perp, "GHz", 4)
show("Oersted field at contact edge", oersted * 1e3, "mT", 4)
show("Oersted frequency scale", oersted_f, "GHz", 4)
show("Uniform shift at central |a|^2, cubic law", N * A_op**2, "GHz", 4)
show("Uniform shift at central |a|^2, exact", f_large - f0, "GHz", 4)
show("Exact/linear action damping at central |a|^2", l_large / G, "", 4)
show("Exact action gain/cubic gain at central |a|^2", g_large / (1 - A_op**2), "", 4)
show("Quadratic bullet energy / kT at 300 K", thermal_ratio, "", 4)
print("all assertions hold")
```

Printed output:

```
In-plane field: 0.3 T
Magnetization mu0 Ms: 0.8 T
Exchange stiffness: 11 pJ/m
Gilbert damping: 0.008
Film thickness: 3 nm
Contact radius: 70 nm
Spin-torque efficiency: 0.3
Field frequency f_H: 8.4075 GHz
Magnetization frequency f_M: 22.42 GHz
Uniform resonance f0: 16.099 GHz
Exchange length: 6.5724 nm
Dispersion coefficient D: 1180.1 GHz nm^2
Nonlinear shift N, formula: -8.3632 GHz
Nonlinear shift N, exact small orbit: -8.3676 GHz
Linear loss G: 0.15694 GHz
Lossless profile psi(0): 2.2062
Lossless radial norm P/(2 pi): 1.8623
Identity Q/(2P): 0.9999982
Identity K/P: 1.000001
In-band norm ratio on doubling radius: 2.0049
Low-loss frequency shift / prediction: 1.0001
Low-loss gain / power-balance prediction: 0.99988
Power-balance threshold estimate: 2.267 mA
Envelope-equation bullet threshold: 2.264 mA
Bullet frequency at lowest sampled current: 15.421 GHz
Central |a|^2 at lowest sampled current: 0.396
Linear-mode threshold: 6.389 mA
Linear-mode frequency, matching: 16.546 GHz
Linear-mode frequency, large domain: 16.547 GHz
Operating current: 2.285 mA
Operating bullet frequency: 15.277 GHz
Operating shift from f0: -0.8219 GHz
Operating central |a|^2: 0.4792
Bullet length from frequency: 37.89 nm
Tail amplitude decay length: 37.72 nm
Tail phase wavenumber: 0.002508 1/nm
Tail amplitude ratio 4.5Rc/3Rc, solved: 0.05085
Tail amplitude ratio 4.5Rc/3Rc, K0: 0.05084
Fraction of linear loss outside contact: 0.07337
Short-run duration: 0.9912 ns
Central power kept, N negative: 0.9856
Central power kept, N sign reversed: 0.009824
Largest linear growth rate, m=0: 0.6796 1/ns
Largest linear growth rate, m=1: -0.1766 1/ns
Largest linear growth rate, m=2: -0.8198 1/ns
Long-run duration: 33.04 ns
Long-run last-third minimum central |a|^2: 4.825e-24
Long-run last-third maximum central |a|^2: 2.111e-16
Long-run last-third mean phase frequency: 16.392 GHz
Dipole-exchange band minimum: 16.0828 GHz
Dipolar shift at k=1/l, k parallel M: -0.2337 GHz
Dipolar shift at k=1/l, k perpendicular M: 0.5422 GHz
Oersted field at contact edge: 6.527 mT
Oersted frequency scale: 0.2229 GHz
Uniform shift at central |a|^2, cubic law: -4.007 GHz
Uniform shift at central |a|^2, exact: -4.946 GHz
Exact/linear action damping at central |a|^2: 0.4785
Exact action gain/cubic gain at central |a|^2: 0.9768
Quadratic bullet energy / kT at 300 K: 715.9
all assertions hold
```
